# Coil-to-ground voltage of an inductive source with a capacitive termination: test program

```python
"""
Result under test: a low-loss coil (reactance X, resistance R, current amplitude I)
has largest coil-to-ground voltage I*sqrt(X^2+R^2) when one end is grounded.
Grounding that end through a capacitor of reactance magnitude X/2 lowers it to
I*sqrt(X^2/4+R^2), one half in the low-loss limit, at the same current.

Symbols: q = R/X; k = (capacitor reactance magnitude)/X; nodes 0..N are the
junctions between turns, node 0 is the terminated end and node N the driven end.
Amplitudes are peak values; time factor exp(+j*omega*t). SI units inside.
"""
import numpy as np
from scipy.constants import mu_0, c, physical_constants
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import ellipkm1, ellipe

# ---------- chosen round parameters ----------
radii = np.array([0.04, 0.06, 0.08, 0.10])
wire_radius = 0.003
plane_distance = 0.04
frequency = 13.56e6
current = 20.0
total_resistance = 3.0
stray_total = 20e-12
omega = 2 * np.pi * frequency
n_turns = len(radii)


def neumann(a, b, h):
    """Mutual inductance of coaxial circles a, b at axial distance h."""
    def integrand(phi):
        distance2 = (a - b)**2 + h**2 + 4 * a * b * np.sin(phi / 2)**2
        return np.cos(phi) / np.sqrt(distance2)
    near = quad(integrand, 0, 0.2, epsabs=1e-10, epsrel=1e-10, limit=200)[0]
    far = quad(integrand, 0.2, np.pi, epsabs=1e-10, epsrel=1e-10, limit=200)[0]
    return mu_0 * a * b * (near + far)


def elliptic(a, b, h):
    """The same inductance in complete elliptic integrals."""
    denominator = (a + b)**2 + h**2
    m = 4 * a * b / denominator
    m1 = ((a - b)**2 + h**2) / denominator
    root = np.sqrt(m)
    return mu_0 * np.sqrt(a * b) * ((2 / root - root) * ellipkm1(m1)
                                    - 2 / root * ellipe(m))


def inductance_matrix(with_plasma):
    matrix = np.zeros((n_turns, n_turns))
    for i, a in enumerate(radii):
        for j, b in enumerate(radii):
            offset = wire_radius if i == j else 0.0
            matrix[i, j] = neumann(a, b, offset)
            if with_plasma:
                matrix[i, j] -= neumann(a, b, 2 * plane_distance)
    return matrix


def network(L, r, z_end, stray=None):
    """Kirchhoff solution; scaled so the largest turn current equals current."""
    n = len(r)
    cap = np.zeros(n + 1) if stray is None else stray
    z = np.diag(r) + 1j * omega * L
    A = np.zeros((2 * n + 1, 2 * n + 1), complex)
    rhs = np.zeros(2 * n + 1, complex)
    for t in range(n):                       # voltage across each turn
        A[t, t + 1] = 1
        A[t, t] = -1
        A[t, n + 1:] = -z[t]
    A[n, 0] = -1 - z_end * 1j * omega * cap[0]   # terminated end
    A[n, n + 1] = z_end
    for node in range(1, n + 1):             # current balance at other nodes
        row = n + node
        A[row, node] = 1j * omega * cap[node]
        A[row, n + node] = 1
        if node < n:
            A[row, n + node + 1] = -1
        else:
            rhs[row] = 1.0
    solution = np.linalg.solve(A, rhs)
    scale = current / np.max(np.abs(solution[n + 1:]))
    return solution[:n + 1] * scale, solution[n + 1:] * scale


def peak(L, r, z_end, stray=None):
    return np.max(np.abs(network(L, r, z_end, stray)[0]))


# ---------- inductances from the field ----------
for a in radii:
    thin = mu_0 * a * (np.log(8 * a / wire_radius) - 2)
    assert abs(neumann(a, a, wire_radius) / thin - 1) < 0.01
    for b in radii:
        h = wire_radius if a == b else 0.0
        for height in (h, 2 * plane_distance):
            assert abs(neumann(a, b, height) / elliptic(a, b, height) - 1) < 1e-6

L_on = inductance_matrix(True)
L_off = inductance_matrix(False)
assert np.all(L_on > 0) and np.all(L_off > 0)
r_turn = total_resistance * radii / radii.sum()
L_total = L_on.sum()
X = omega * L_total
q = total_resistance / X
C = 2 / (omega**2 * L_total)
z_cap = 1 / (1j * omega * C)
x_nodes = np.concatenate(([0.0], np.cumsum(omega * L_on.sum(axis=1))))

# ---------- network solution against derived voltages ----------
V_ground, I_ground = network(L_on, r_turn, 0.0)
V_cap, I_cap = network(L_on, r_turn, z_cap)
max_ground = np.max(np.abs(V_ground))
max_cap = np.max(np.abs(V_cap))
ratio = max_cap / max_ground
assert abs(max_ground / (current * np.hypot(X, total_resistance)) - 1) < 1e-10
assert abs(max_cap / (current * np.hypot(X / 2, total_resistance)) - 1) < 1e-10
assert abs((ratio - 0.5) / (0.75 * q**2) - 1) < 0.01
assert abs((V_cap[-1] - V_cap[0]) - (V_ground[-1] - V_ground[0])) < 1e-8
no_loss = np.zeros(n_turns)
assert abs(peak(L_on, no_loss, z_cap) / peak(L_on, no_loss, 0) - 0.5) < 1e-10

# equal current gives equal power; the input reactance is halved
power_ground = 0.5 * np.real(V_ground[-1] * np.conj(I_ground[-1]))
power_cap = 0.5 * np.real(V_cap[-1] * np.conj(I_cap[-1]))
input_ground = V_ground[-1] / I_ground[-1]
input_cap = V_cap[-1] / I_cap[-1]
assert abs(power_ground / (0.5 * current**2 * total_resistance) - 1) < 1e-9
assert abs(power_cap / power_ground - 1) < 1e-9
assert abs(input_cap.imag / input_ground.imag - 0.5) < 1e-10
current_gain = abs(input_ground) / abs(input_cap)   # at equal drive voltage

# ---------- time-domain road: numerical charge and derivative ----------
samples = 8000
time = np.linspace(0, 1 / frequency, samples + 1)
wave = current * np.cos(omega * time)
charge = cumulative_trapezoid(wave, time, initial=0)
charge -= np.mean(charge[:-1])
slope = (np.roll(wave[:-1], -1) - np.roll(wave[:-1], 1)) / (2 * time[1])
low_end = charge[:-1] / C
high_end = low_end + L_total * slope + total_resistance * wave[:-1]
time_peak = max(np.max(np.abs(low_end)), np.max(np.abs(high_end)))
assert abs(time_peak / max_cap - 1) < 1e-5
correlation = np.corrcoef(low_end, high_end)[0, 1]
assert correlation < -0.99                  # ends in antiphase at low loss

# ---------- other terminations ----------
for k in (-0.5, 0.0, 0.25, 0.5, 0.8, 1.0, 1.4):
    found = peak(L_on, no_loss, -1j * k * X) / peak(L_on, no_loss, 0)
    assert abs(found - max(abs(k), abs(1 - k))) < 1e-9
inductor_ratio = peak(L_on, no_loss, 0.5j * X) / peak(L_on, no_loss, 0)

rng = np.random.default_rng(4)
for _ in range(400):                        # no termination beats one half
    z_any = X * (rng.uniform(-1, 1) + 1j * rng.uniform(-1.5, 1.5))
    assert peak(L_on, r_turn, z_any) >= 0.5 * max_ground * (1 - 1e-12)

for loss in (q, 0.3):                       # best purely capacitive choice
    r_test = loss * X * radii / radii.sum()
    best = minimize_scalar(lambda k: peak(L_on, r_test, -1j * k * X),
                           bounds=(0.1, 0.95), method="bounded",
                           options={"xatol": 1e-10, "maxiter": 300})
    assert abs(best.x - (1 + loss**2) / 2) < 1e-6
    if loss == q:
        best_k = best.x

# ---------- sizes of neglected effects ----------
share = radii / radii.sum() * stray_total
stray_nodes = np.zeros(n_turns + 1)
stray_nodes[:-1] += share / 2
stray_nodes[1:] += share / 2
stray_ground = peak(L_on, r_turn, 0.0, stray_nodes)
stray_cap = peak(L_on, r_turn, z_cap, stray_nodes)
ratio_stray = stray_cap / stray_ground
assert abs(ratio_stray - 0.5) < 0.05
wire_length = 2 * np.pi * radii.sum()
wavelength = c / frequency
ratio_low_C = peak(L_on, r_turn, z_cap / 0.95) / max_ground
ratio_high_C = peak(L_on, r_turn, z_cap / 1.05) / max_ground
off_ground = peak(L_off, no_loss, 0)
off_cap = peak(L_off, no_loss, z_cap)
k_off = 0.5 * L_total / L_off.sum()
assert abs(off_cap / off_ground - max(k_off, 1 - k_off)) < 1e-9
gap = np.min(np.diff(radii)) - 2 * wire_radius
turn_voltage = np.max(np.abs(np.diff(V_ground)))
gap_field = turn_voltage / gap
au_volt = physical_constants["atomic unit of electric potential"][0]

# ---------- printed numbers ----------
print("INPUTS")
print("turn radii (cm):", np.round(radii * 100, 1))
print(f"wire radius: {wire_radius*1e3:.1f} mm")
print(f"coil to conducting plane: {plane_distance*100:.1f} cm")
print(f"frequency: {frequency/1e6:.2f} MHz")
print(f"coil current, peak: {current:.1f} A")
print(f"loaded resistance R: {total_resistance:.2f} ohm")
print("COIL")
print(f"inductance, plasma on: {L_total*1e6:.4f} uH")
print(f"reactance X: {X:.2f} ohm")
print(f"loss ratio q = R/X: {q:.5f}")
print(f"capacitor reactance magnitude X/2: {abs(z_cap):.2f} ohm")
print(f"capacitance C: {C*1e12:.2f} pF")
print("accumulated x/X at nodes 0..4:", np.round(x_nodes / X, 4))
print("VOLTAGES (peak, to ground)")
print("direct ground, part in phase with j*I, nodes 0..4 (V):")
print("  ", np.round(V_ground.imag, 1))
print("capacitor, part in phase with j*I, nodes 0..4 (V):")
print("  ", np.round(V_cap.imag, 1))
print(f"maximum, direct ground: {max_ground:.1f} V")
print(f"  the same: {max_ground/au_volt:.2f} atomic units")
print(f"maximum, capacitor: {max_cap:.1f} V")
print(f"  the same: {max_cap/au_volt:.2f} atomic units")
print(f"ratio of maxima: {ratio:.6f}")
print(f"excess over one half: {ratio-0.5:.3e}")
print(f"small-loss estimate 3q^2/4: {0.75*q**2:.3e}")
print(f"end-to-end voltage, capacitor: {abs(V_cap[-1]-V_cap[0]):.1f} V")
print(f"time-domain maximum, capacitor: {time_peak:.1f} V")
print(f"power, direct ground: {power_ground:.1f} W")
print(f"power, capacitor: {power_cap:.1f} W")
print(f"input reactance, capacitor: {input_cap.imag:.2f} ohm")
print(f"current gain at equal drive voltage: {current_gain:.4f}")
print(f"best capacitive k = X_C/X: {best_k:.6f}")
print(f"ratio with inductor of reactance X/2: {inductor_ratio:.4f}")
print("NEGLECTED EFFECTS")
print(f"assumed stray capacitance: {stray_total*1e12:.1f} pF")
print(f"maximum with stray, direct ground: {stray_ground:.1f} V")
print(f"maximum with stray, capacitor: {stray_cap:.1f} V")
print(f"ratio with stray capacitance: {ratio_stray:.4f}")
print(f"wire length: {wire_length:.3f} m")
print(f"free-space wavelength: {wavelength:.2f} m")
print(f"wire length / wavelength: {wire_length/wavelength:.4f}")
print(f"ratio, C 5 percent low: {ratio_low_C:.4f}")
print(f"ratio, C 5 percent high: {ratio_high_C:.4f}")
print(f"inductance, plasma off: {L_off.sum()*1e6:.4f} uH")
print(f"ratio, plasma off, same C: {off_cap/off_ground:.4f}")
print(f"maximum, plasma off, same C: {off_cap:.1f} V")
print(f"largest voltage across one turn: {turn_voltage:.1f} V")
print(f"clear gap between turns: {gap*1e3:.1f} mm")
print(f"mean field in that gap: {gap_field/1e5:.3f} kV/cm")
print("no test failed")
```

It prints:

```
INPUTS
turn radii (cm): [ 4.  6.  8. 10.]
wire radius: 3.0 mm
coil to conducting plane: 4.0 cm
frequency: 13.56 MHz
coil current, peak: 20.0 A
loaded resistance R: 3.00 ohm
COIL
inductance, plasma on: 1.7891 uH
reactance X: 152.43 ohm
loss ratio q = R/X: 0.01968
capacitor reactance magnitude X/2: 76.22 ohm
capacitance C: 154.00 pF
accumulated x/X at nodes 0..4: [0.     0.1308 0.3624 0.6718 1.    ]
VOLTAGES (peak, to ground)
direct ground, part in phase with j*I, nodes 0..4 (V):
   [   0.   398.8 1104.7 2048.2 3048.6]
capacitor, part in phase with j*I, nodes 0..4 (V):
   [-1524.3 -1125.5  -419.6   523.9  1524.3]
maximum, direct ground: 3049.2 V
  the same: 112.06 atomic units
maximum, capacitor: 1525.5 V
  the same: 56.06 atomic units
ratio of maxima: 0.500290
excess over one half: 2.903e-04
small-loss estimate 3q^2/4: 2.905e-04
end-to-end voltage, capacitor: 3049.2 V
time-domain maximum, capacitor: 1525.5 V
power, direct ground: 600.0 W
power, capacitor: 600.0 W
input reactance, capacitor: 76.22 ohm
current gain at equal drive voltage: 1.9988
best capacitive k = X_C/X: 0.500194
ratio with inductor of reactance X/2: 1.5000
NEGLECTED EFFECTS
assumed stray capacitance: 20.0 pF
maximum with stray, direct ground: 2933.7 V
maximum with stray, capacitor: 1545.8 V
ratio with stray capacitance: 0.5269
wire length: 1.759 m
free-space wavelength: 22.11 m
wire length / wavelength: 0.0796
ratio, C 5 percent low: 0.5262
ratio, C 5 percent high: 0.5241
inductance, plasma off: 2.2076 uH
ratio, plasma off, same C: 0.5948
maximum, plasma off, same C: 2237.4 V
largest voltage across one turn: 1000.6 V
clear gap between turns: 14.0 mm
mean field in that gap: 0.715 kV/cm
no test failed
```
